# Choosing a k-point mesh for rutile TiO2 from a spacing limit

## Problem

Rutile TiO$_2$ has a primitive tetragonal cell with perpendicular edges $a=b=4.59$ angstrom and $c=2.96$ angstrom. Its Brillouin zone is to be sampled on a regular mesh with $N_1\times N_2\times N_3$ points. The distance between neighbouring points along each reciprocal vector must not exceed $D=0.20$ inverse angstrom. The factor $2\pi$ is included in the reciprocal vectors.

1. Find the smallest allowed mesh.
2. Express the spacing limit as a condition on lengths in real space.
3. Find the mesh that results if $2\pi$ is left out by mistake.
4. Determine how far the lattice may change before the answer to part 1 changes.
5. Count the points of a Gamma-centred mesh that symmetry leaves distinct.
6. Decide whether the spacing limit by itself fixes the error of a computed energy. Use a two-band model with and without a gap.

## Solution

### 1. The smallest mesh

The reciprocal vectors are defined by

$$
\mathbf a_i\cdot\mathbf b_j=2\pi\delta_{ij}.
$$

The vector $\mathbf b_1$ is perpendicular to $\mathbf a_2$ and $\mathbf a_3$. Since the cell edges are mutually perpendicular, $\mathbf b_1$ lies along $\mathbf a_1$, and $\mathbf a_1\cdot\mathbf b_1=2\pi$ becomes $a|\mathbf b_1|=2\pi$. The same argument holds for the other two axes, so

$$
|\mathbf b_1|=|\mathbf b_2|=\frac{2\pi}{a}=1.3689\ \text{angstrom}^{-1},\qquad
|\mathbf b_3|=\frac{2\pi}{c}=2.1227\ \text{angstrom}^{-1}.
$$

The mesh points are

$$
\mathbf k=\sum_{i=1}^{3}\frac{m_i+s_i}{N_i}\,\mathbf b_i,\qquad m_i=0,1,\dots,N_i-1,
$$

where the numbers $s_i$ describe a rigid shift; $s_i=0$ gives a Gamma-centred mesh. Raising one $m_i$ by 1 moves the point by $\mathbf b_i/N_i$, whatever the shift. The spacing condition is therefore

$$
\frac{|\mathbf b_i|}{N_i}\le D .
$$

Both $N_i$ and $D$ are positive, so multiplying by $N_i$ and dividing by $D$ keeps the direction of the inequality:

$$
N_i\ge\frac{|\mathbf b_i|}{D}.
$$

The least allowed $N_i$ is the ratio on the right, rounded up to an integer. For the two kinds of axis the ratios are

$$
\frac{1.3689}{0.20}=6.844,\qquad \frac{2.1227}{0.20}=10.613,
$$

which gives $N_1=N_2=7$ and $N_3=11$. The spacings on either side of the limit confirm the rounding:

| Axis | Divisions | Spacing (1/angstrom) | Allowed |
|---|---:|---:|---|
| $\mathbf b_1,\mathbf b_2$ | 6 | 0.2281 | no |
| $\mathbf b_1,\mathbf b_2$ | 7 | 0.1956 | yes |
| $\mathbf b_3$ | 10 | 0.2123 | no |
| $\mathbf b_3$ | 11 | 0.1930 | yes |

The three conditions are independent. Every allowed mesh thus has at least 7, 7 and 11 divisions, and the required mesh is **7 by 7 by 11**. The short edge $c$ has the long reciprocal vector and needs the most divisions. In atomic units the limit $D$ is 0.1058 inverse bohr; the mesh is the same, because $|\mathbf b_i|/D$ has no unit.

### 2. The condition in real space

Substituting $|\mathbf b_i|=2\pi/a_i$ into the spacing condition, with $a_i$ the length of edge $i$, gives

$$
\frac{2\pi}{N_i a_i}\le D
\quad\Longrightarrow\quad
N_i a_i\ge\frac{2\pi}{D}=31.42\ \text{angstrom}.
$$

The chosen mesh has $7a=32.13$ angstrom and $11c=32.56$ angstrom.

To see what the lengths $N_ia_i$ mean, take a lattice vector $\mathbf R=\sum_i r_i\mathbf a_i$ with integer $r_i$, and average $e^{i\mathbf k\cdot\mathbf R}$ over a Gamma-centred mesh. Because $\mathbf k\cdot\mathbf R=2\pi\sum_i m_ir_i/N_i$, the average is a product of three factors:

$$
\frac{1}{N_1N_2N_3}\sum_{\mathbf k}e^{i\mathbf k\cdot\mathbf R}
=\prod_{i=1}^{3}\left(\frac1{N_i}\sum_{m_i=0}^{N_i-1}q_i^{m_i}\right),
\qquad q_i=e^{2\pi i r_i/N_i},
$$

where the $i$ in the exponent is the imaginary unit. If $r_i$ is a multiple of $N_i$, then $q_i=1$ and the factor is 1. Otherwise $q_i\ne1$, and the geometric sum is $(1-q_i^{N_i})/(1-q_i)=0$, since $q_i^{N_i}=1$. The average is thus 1 if every $r_i$ is a multiple of $N_i$, and 0 if not.

A periodic function of $\mathbf k$, such as a band energy, can be written as $f(\mathbf k)=\sum_{\mathbf R}f_{\mathbf R}e^{i\mathbf k\cdot\mathbf R}$. Its true average over the zone is $f_{\mathbf 0}$, because every other term integrates to zero. The mesh average differs from this by

$$
\bar f_{\rm mesh}-f_{\mathbf 0}=\sum_{\mathbf R\ne\mathbf 0}^{\rm (supercell)}f_{\mathbf R},
$$

where the sum runs over the lattice vectors of a supercell with edges $N_ia_i$. A rigid shift multiplies each term by the phase factor $e^{2\pi i\sum_i s_ir_i/N_i}$ and brings in no new vectors. It can, however, make terms cancel in pairs. If $f_{\mathbf R}=f_{-\mathbf R}$, as for the band energies of a nonmagnetic crystal, the shift $s_i=\tfrac14$ gives the vectors $\pm N_i\mathbf a_i$ the phases $+i$ and $-i$, and their contributions add up to zero.

The shortest vector that the 7 by 7 by 11 mesh confuses with zero has length 32.13 angstrom. For 6 by 6 by 10 it has length $6a=27.54$ angstrom, which is below the required 31.42 angstrom. The spacing limit therefore sets the range in real space beyond which Fourier terms may enter the error. How large those terms are depends on the material.

### 3. Leaving out $2\pi$

If $1/a$ and $1/c$ are used as reciprocal lengths while $D$ keeps its value, the ratios become

$$
\frac1{aD}=\frac1{4.59\times0.20}=\frac1{0.918},\qquad
\frac1{cD}=\frac1{2.96\times0.20}=\frac1{0.592}.
$$

Both lie between 1 and 2, so both round up to 2. The mistaken mesh is 2 by 2 by 2. A program that defines reciprocal lengths without $2\pi$ must be given the limit $D/(2\pi)=0.0318$ inverse angstrom to produce the intended mesh.

### 4. Changes of the lattice

The integer $N$ is the least allowed number of divisions for an edge $a_i$ if $N$ passes and $N-1$ fails:

$$
N-1<\frac{2\pi}{a_iD}\le N .
$$

For $N>1$ all three members are positive. Taking reciprocals reverses the inequalities, and multiplying by $2\pi/D$ gives

$$
\frac{2\pi}{ND}\le a_i<\frac{2\pi}{(N-1)D}.
$$

Hence $N_1=7$ holds for $a$ from 4.488 to below 5.236 angstrom, and $N_3=11$ holds for $c$ from 2.856 to below 3.142 angstrom. Starting from the given cell, $a$ may shrink by 2.22 percent and $c$ by 3.51 percent.

A change of all edges by plus or minus 2 percent, taken as a trial error of a computed lattice, leaves the mesh as it is. So does heating by 700 K with a rough, isotropic expansion coefficient of $10^{-5}$ per K, which lengthens the edges by 0.7 percent. A shrinkage of 3 percent passes the edge of the window for $a$ but not for $c$, and the mesh becomes 8 by 8 by 11.

This matters when energies are compared at several volumes. If the rule is applied afresh at each volume, the mesh can jump, and its error jumps with it. Holding the $N_i$ fixed at values that satisfy the limit for the smallest cell avoids that step.

In the opposite limit of a very large cell, one division suffices along any edge of at least $2\pi/D=31.42$ angstrom.

### 5. Distinct points

Let $(x,y,z)$ be positions in units of the cell edges. Rutile has Ti at $(0,0,0)$ and $(\tfrac12,\tfrac12,\tfrac12)$, and O at $\pm(u,u,0)$ and $(\tfrac12\pm u,\tfrac12\mp u,\tfrac12)$. Three operations map this structure onto itself for any $u$:

- Exchanging $x$ and $y$ leaves the first two O atoms in place and swaps the other two.
- Reversing $z$ changes $\tfrac12$ to $-\tfrac12$, which is the same position in the next cell.
- Reversing $x$ and then adding $(\tfrac12,\tfrac12,\tfrac12)$ swaps the Ti atoms and takes $(u,u,0)$ to $(\tfrac12-u,\tfrac12+u,\tfrac12)$. The other O atoms are likewise carried from one pair to the other.

Combining them gives all sign changes of $x,y,z$, with or without the exchange of $x$ and $y$, which makes $8\times2=16$ point operations. In a nonmagnetic crystal each one carries a Bloch state at $\mathbf k$ to a state of equal energy at the transformed $\mathbf k$. The half-cell translation shifts the state in space but leaves its $\mathbf k$ unchanged, because it commutes with every lattice translation.

For odd $N_1=N_2=2m+1$ and $N_3=2p+1$, the mesh indices may be taken from $-m$ to $m$ and from $-p$ to $p$. Sign changes reduce them to $0,\dots,m$ and $0,\dots,p$. The exchange then leaves pairs whose first index is not smaller than the second, and there are $1+2+\dots+(m+1)$ of these. The number of distinct points is

$$
\frac{(m+1)(m+2)}2\,(p+1)=\frac{4\times5}{2}\times6=60
$$

for $m=3$ and $p=5$. The full mesh has $7\times7\times11=539$ points. Each distinct point must be weighted by the number of mesh points it represents.

### 6. What the spacing does not fix

Consider two bands obtained from

$$
H=\begin{pmatrix}M&h\\h&-M\end{pmatrix},\qquad
h=t_0+2t(\cos x+\cos y+\cos z),
$$

where $x,y,z$ now denote the phases $k_ia_i$. The eigenvalues obey $(M-E)(-M-E)-h^2=0$, that is $E^2=M^2+h^2$, so $E=\pm\sqrt{M^2+h^2}$. With $t_0=1$ eV and $t=0.5$ eV, $h$ runs from $-2$ to 4 eV and passes through zero. The gap is therefore $2M$, or 3 eV for $M=1.5$ eV.

The size of the distant Fourier terms follows from the smoothness of the lower band $f=-\sqrt{M^2+h^2}$. For the phase $x$ and a positive integer $r$,

$$
f_r=\frac1{2\pi}\int_0^{2\pi}f(x)e^{-irx}\,dx .
$$

Move the path of integration to $x-i\eta$ with $\eta>0$. The end pieces cancel by periodicity, and the exponential gains a factor $e^{-r\eta}$. The move is allowed while $M^2+h^2$ does not vanish, that is, while $h\neq\pm iM$. Since $\cos(x-i\eta)=\cos x\cosh\eta+i\sin x\sinh\eta$, the imaginary part of $h$ is at most $2t\sinh\eta$ in size. Any $\eta$ with $2t\sinh\eta<M$ is safe, so the terms fall at least exponentially with $r$.

As $M\to0$ this guaranteed range of $\eta$ shrinks to zero. At $M=0$ the bands are $h$ and $-h$. With the Fermi level at zero, their occupied parts add up to $-|h|$, which has a kink on the Fermi surface $h=0$ wherever the gradient of $h$ is not zero. Integrating by parts twice shows that a jump $J$ of slope at $x_0$ contributes $-Je^{-irx_0}/(2\pi r^2)$ to $f_r$. This falls as a power of $r$, and averaging over $y$ and $z$ can reduce it further. The power depends on the shape of the Fermi surface. For $t_0=1$ eV the surface passes through saddle points such as $(\pi,\pi,0)$, where the gradient of $h$ vanishes, and the averaged terms along an axis fall as $r^{-5}$; for $t_0=0.5$ eV they fall roughly as $r^{-3}$.

The table gives the error of the mean lower-band energy relative to a dense 120 by 120 by 120 mesh, as a root mean square over 64 evenly spaced rigid shifts. The entry for $M=0$ depends on this choice: over randomly chosen shifts it is about $0.9\times10^{-3}$ eV. For $M=1.5$ eV the mean itself is $-2.09$ eV.

| $M$ (eV) | Mesh | Error (eV) |
|---:|---|---:|
| 1.5 | 7 by 7 by 11 | $4.7\times10^{-7}$ |
| 1.5 | 6 by 6 by 10 | $4.3\times10^{-6}$ |
| 1.5 | 2 by 2 by 2 | 0.11 |
| 0 | 7 by 7 by 11 | $1.1\times10^{-3}$ |

In the gapped model, the 6 by 6 by 10 mesh fails the spacing rule and still has a tiny error, while the mesh without $2\pi$ has a root mean square error of about 5 percent of the mean. The error of a single mesh depends on its shift and can be larger or far smaller: for 2 by 2 by 2 it is about 0.26 eV when Gamma-centred and about 0.001 eV for $s_i=\tfrac14$. At fixed mesh, $t_0$ and $t$, closing the gap raises the error by a factor of roughly two thousand. The factor belongs to $t_0=1$ eV; it is a few hundred for $t_0=0.5$ eV and tens of thousands for $t_0=0$, mainly because the small gapped error changes. The spacing limit alone therefore does not fix the energy error.

These errors are not those of TiO$_2$. Undoped rutile does have a gap of roughly 3 eV, but it has many bands, and its couplings differ along $a$ and $c$, whereas the model uses the same $t$ for both. Electron doping gives the conduction band a Fermi surface only if the added electrons are mobile in that band; in rutile they may instead localize on Ti sites. In the model, the change from gapped to metallic moves the root mean square error from about $5\times10^{-7}$ eV to about $10^{-3}$ eV; the change in a real doped crystal has to be computed. For either material, the property of interest should be recomputed on denser meshes until its change is below the accuracy needed. The numerical output below lists the values used here.

## Table of computed values

```
cell edge a = 4.59 angstrom
cell edge c = 2.96 angstrom
largest allowed spacing D = 0.20 1/angstrom
the same D = 0.1058 1/bohr
reciprocal length 2 pi/a = 1.3689 1/angstrom
reciprocal length 2 pi/c = 2.1227 1/angstrom
ratio (2 pi/a)/D = 6.844
ratio (2 pi/c)/D = 10.613
smallest allowed mesh = 7 x 7 x 11
spacing along b1, N = 6: 0.2281 1/angstrom
spacing along b1, N = 7: 0.1956 1/angstrom
spacing along b3, N = 10: 0.2123 1/angstrom
spacing along b3, N = 11: 0.1930 1/angstrom
needed supercell edge 2 pi/D = 31.42 angstrom
supercell edge N1 a = 32.13 angstrom
supercell edge N3 c = 32.56 angstrom
shortest alias, 7 x 7 x 11: 32.13 angstrom
shortest alias, 6 x 6 x 10: 27.54 angstrom
mesh if 2 pi is left out = 2 x 2 x 2
same limit without 2 pi, D/(2 pi) = 0.0318 1/angstrom
N1 = 7 for a from 4.488 to below 5.236 angstrom
N3 = 11 for c from 2.856 to below 3.142 angstrom
shrinkage of a that reaches the edge = 2.22 %
shrinkage of c that reaches the edge = 3.51 %
rough expansion = 1e-05 1/K, heating = 700 K
mesh for lattice change -3.0 % = 8 x 8 x 11
mesh for lattice change -2.0 % = 7 x 7 x 11
mesh for lattice change +2.0 % = 7 x 7 x 11
mesh for lattice change +0.7 % = 7 x 7 x 11
points in full mesh = 539
point operations of rutile = 16
distinct points, Gamma-centred = 60
model M = 1.5 eV, t0 = 1.0 eV, t = 0.5 eV
model gap = 3.000 eV
model mean lower-band energy = -2.09139 eV
rms error, gapped, 7 x 7 x 11 = 4.69e-07 eV
rms error, gapped, 6 x 6 x 10 = 4.32e-06 eV
rms error, gapped, 2 x 2 x 2 = 1.12e-01 eV
rms error, M = 0, 7 x 7 x 11 = 1.05e-03 eV
error ratio, M = 0 to gapped = 2246
```
